**Kohn-Sham and interacting conductance of a single Anderson level**

The program examines a level of energy v with repulsion U, coupled equally to two wide bands with total width Γ; n is its occupation and G0 = 2e²/h. It solves the interacting problem with the numerical renormalization group and compares it with a noninteracting Kohn-Sham level v_s that has the same n. It asserts that, near zero temperature and at three gate settings, the conductance and a separately extracted phase shift both agree with G/G0 = sin²(πn/2) within stated tolerances. It also asserts the Kohn-Sham formulas against quadrature, the sequential-tunnelling formula against a rate equation, and the mid-valley ratio cosh²(U/4kT) against the interacting calculation to within 10%. For U = 20 meV and Γ = 2 meV, the mid-valley conductance at 4 K is 0.054 G0, while the Kohn-Sham value is 0.804 G0. On cooling to 0.3 mK the interacting value rises to 0.996 G0, with half conductance at about 16 mK. The last lines of the output give rough figures for a WSe2 dot, including the thermal weight of excited orbitals in an isolated dot, the reduction factor for unequal barriers and the part of the resonance tail cut off by the finite lead Fermi energy. The level shift caused by the band edges is not included. The plate estimate of U assumes uniform charge and no fringe field, and the cotunnelling ratio assumes a constant repulsion of 20 meV. In a disc of this size two electrons correlate strongly, which brings the addition energy well below 20 meV, so these two figures don't show that such a dot matches the model.

## Program and output

```python
# RESULT UNDER TEST
# A level v with repulsion U, coupled equally to two wide bands (full width Gamma),
# has at T=0 the conductance G/G0 = sin^2(pi n/2), G0 = 2e^2/h, n = occupation.
# A noninteracting (Kohn-Sham, KS) level v_s with the same n has the same T=0
# conductance, but at higher T it misses the Coulomb-blockade suppression.
# As Gamma -> 0 at fixed U and kT, in mid-valley (v = -U/2):
# G_KS/G -> cosh^2(U/4kT).
# Energies are in meV, Fermi energy is zero, kT is the thermal energy.
# The interacting problem is solved by the numerical renormalization group (NRG):
# a level attached to a chain whose hoppings fall off as LAM^(-n/2).
import numpy as np
import mpmath
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import digamma, expit, jn_zeros

KB = const.k / const.e * 1e3            # meV per kelvin
LAM, HALF_BAND, KEEP = 3.0, 200.0, 300
SITE_STATES = [(0, 0), (1, 0), (0, 1), (1, 1)]
SPIN = [(1, 0), (0, 1)]
# annihilation on one site: (spin, state before, state after, sign)
LOWER = [(0, (1, 0), (0, 0), 1), (0, (1, 1), (0, 1), 1),
         (1, (0, 1), (0, 0), 1), (1, (1, 1), (1, 0), -1)]


def minus(a, b):
    return (a[0] - b[0], a[1] - b[1])


def plus(a, b):
    return (a[0] + b[0], a[1] + b[1])


def chain_hopping(n):
    return (HALF_BAND * (1 + 1 / LAM) / 2 * LAM ** (-n / 2) * (1 - LAM ** (-n - 1))
            / np.sqrt((1 - LAM ** (-2 * n - 1)) * (1 - LAM ** (-2 * n - 3))))


def thermal_values(energy, d_op, n_op, kT, gamma):
    """Occupation and conductance from the Lehmann sum over many-body states."""
    Z = sum(np.exp(-e / kT).sum() for e in energy.values())
    occ = 2 * sum((np.diag(n_op[q]) * np.exp(-energy[q] / kT)).sum()
                  for q in energy) / Z
    boltz = {q: np.exp(np.minimum(e / kT, 600)) for q, e in energy.items()}
    total = 0.0
    for q, d in d_op.items():
        low = boltz[minus(q, SPIN[0])]
        total += (d ** 2 / (low[:, None] + boltz[q][None, :])).sum()
    return occ, np.pi * gamma / (2 * kT) * total / Z


def nrg(v, U, gamma, temperatures):
    """Returns {kT: (n, G/G0)} and the level energy that gives the same
    lowest one-particle excitation in a noninteracting chain."""
    a_lam = 0.5 * (1 + 1 / LAM) / (1 - 1 / LAM) * np.log(LAM)  # mesh correction
    hops = [np.sqrt(a_lam * gamma * HALF_BAND / np.pi)]
    energy = {(a, b): np.array([v * (a + b) + U * a * b]) for a, b in SITE_STATES}
    ground = min(e[0] for e in energy.values())
    energy = {q: e - ground for q, e in energy.items()}
    one = np.ones((1, 1))
    last = [{(1, 0): one, (1, 1): one}, {(0, 1): one, (1, 1): -one}]
    d_op = dict(last[0])
    n_op = {q: one * q[0] for q in energy}
    waiting, found, site = sorted(temperatures, reverse=True), {}, 0
    while True:
        hop = hops[-1]
        sectors = sorted({plus(q, s) for q in energy for s in SITE_STATES})
        new_energy, vec = {}, {}
        for q in sectors:
            rows, dim = {}, 0
            for s in SITE_STATES:
                r = minus(q, s)
                if r in energy:
                    rows[s] = slice(dim, dim + len(energy[r]))
                    dim += len(energy[r])
            H = np.zeros((dim, dim))
            for s, sl in rows.items():
                H[sl, sl] = np.diag(energy[minus(q, s)])
            for spin, s, s2, sign in LOWER:
                if s in rows and s2 in rows:
                    r, r2 = minus(q, s), minus(q, s2)
                    if r2 in last[spin]:
                        block = hop * sign * (-1) ** sum(r) * last[spin][r2].T
                        H[rows[s2], rows[s]] += block
                        H[rows[s], rows[s2]] += block.T
            new_energy[q], W = np.linalg.eigh(H)
            vec[q] = {s: W[sl] for s, sl in rows.items()}
        ground = min(e[0] for e in new_energy.values())
        new_energy = {q: e - ground for q, e in new_energy.items()}
        new_d, new_n = {}, {}
        for q in sectors:
            p = minus(q, SPIN[0])
            size = len(new_energy[q])
            acc_n = np.zeros((size, size))
            for s, w in vec[q].items():
                acc_n += w.T @ (n_op[minus(q, s)] @ w)
            new_n[q] = acc_n
            if p in new_energy:
                acc_d = np.zeros((len(new_energy[p]), size))
                for s, w in vec[q].items():
                    r = minus(q, s)
                    if s in vec[p] and r in d_op:
                        acc_d += vec[p][s].T @ (d_op[r] @ w)
                new_d[q] = acc_d
        # a temperature is read off where it first exceeds the chain's end scale
        while site >= 1 and waiting and waiting[0] >= 1.1 * hop:
            kT = waiting.pop(0)
            found[kT] = thermal_values(new_energy, new_d, new_n, kT, gamma)
        if not waiting and site % 2 == 0:
            break
        levels = np.sort(np.concatenate(list(new_energy.values())))
        cut = levels[KEEP] + 1e-6 * hop if len(levels) > KEEP else np.inf
        count = {q: int(np.searchsorted(e, cut)) for q, e in new_energy.items()}
        count = {q: c for q, c in count.items() if c > 0}
        old_energy = energy
        energy = {q: new_energy[q][:c] for q, c in count.items()}
        n_op = {q: new_n[q][:c, :c] for q, c in count.items()}
        d_op = {q: new_d[q][:count[minus(q, SPIN[0])], :c]
                for q, c in count.items() if minus(q, SPIN[0]) in count}
        last = [{}, {}]
        for spin in (0, 1):
            for q, c in count.items():
                p = minus(q, SPIN[spin])
                if p not in count:
                    continue
                acc = np.zeros((count[p], c))
                for sp, s, s2, sign in LOWER:
                    if sp == spin and s in vec[q] and s2 in vec[p]:
                        r = minus(q, s)
                        if r in old_energy:
                            acc += (sign * (-1) ** sum(r)
                                    * vec[p][s2][:, :count[p]].T @ vec[q][s][:, :c])
                last[spin][q] = acc
        hops.append(chain_hopping(site))
        site += 1
    q0 = min(new_energy, key=lambda q: new_energy[q][0])
    add_one = new_energy[plus(q0, SPIN[0])][0]

    def mismatch(level):
        diag = np.zeros(len(hops) + 1)
        diag[0] = level
        single = eigh_tridiagonal(diag, np.array(hops), eigvals_only=True)
        return (single[q0[0]] - add_one) / hops[-1]
    return found, brentq(mismatch, -200, 200)


def ks_argument(vs, kT, gamma):
    return 0.5 + (gamma / 2 + 1j * vs) / (2 * np.pi * kT)


def ks_occupation(vs, kT, gamma):
    return 1 - 2 / np.pi * digamma(ks_argument(vs, kT, gamma)).imag


def ks_conductance(vs, kT, gamma):
    z = ks_argument(vs, kT, gamma)
    return gamma / (4 * np.pi * kT) * float(mpmath.psi(1, mpmath.mpc(z)).real)


def ks_level(n, kT, gamma):
    return brentq(lambda vs: ks_occupation(vs, kT, gamma) - n, -500, 500)


def minus_fprime(w, kT):
    return expit(w / kT) * expit(-w / kT) / kT


U, GAMMA, T_USE = 20.0, 2.0, 4.0
kT_use = KB * T_USE

# --- KS formulas against direct quadrature of the Lorentzian
vs = 1.0
def energy_at(theta):
    return vs + GAMMA / 2 * np.tan(theta)
n_quad = 2 * quad(lambda th: expit(-energy_at(th) / kT_use) / np.pi,
                  -np.pi / 2, np.pi / 2, limit=300)[0]
g_quad = GAMMA / 2 * quad(lambda th: minus_fprime(energy_at(th), kT_use),
                          -np.pi / 2, np.pi / 2, limit=300)[0]
assert abs(n_quad - ks_occupation(vs, kT_use, GAMMA)) < 1e-6
assert abs(g_quad - ks_conductance(vs, kT_use, GAMMA)) < 1e-6

# --- NRG calibration at U=0; tolerance: coarse energy mesh and state truncation
free, _ = nrg(vs, 0.0, GAMMA, [kT_use, KB * 1.0])
cal_g = max(abs(g - ks_conductance(vs, k, GAMMA)) for k, (n, g) in free.items())
cal_n = max(abs(n - ks_occupation(vs, k, GAMMA)) for k, (n, g) in free.items())
assert cal_g < 0.04 and cal_n < 0.02

# --- sequential tunnelling: rate equation at small bias against the formula
def rate_equation(v, kT, gamma, bias):
    fl1, fr1 = expit(-(v - bias / 2) / kT), expit(-(v + bias / 2) / kT)
    fl2, fr2 = expit(-(v + U - bias / 2) / kT), expit(-(v + U + bias / 2) / kT)
    p1 = 2 * (fl1 + fr1) / (2 - fl1 - fr1)
    p2 = p1 * (fl2 + fr2) / (2 * (2 - fl2 - fr2))
    Z = 1 + p1 + p2
    current = gamma / 2 * (2 * fl1 - (1 - fl1) * p1 + fl2 * p1
                           - 2 * (1 - fl2) * p2) / Z
    return (p1 + 2 * p2) / Z, current


def sequential(v, kT, gamma):
    w1, w2 = 2 * np.exp(-v / kT), np.exp(-(2 * v + U) / kT)
    n = (w1 + 2 * w2) / (1 + w1 + w2)
    g = np.pi * gamma / 2 * ((1 - n / 2) * minus_fprime(v, kT)
                             + n / 2 * minus_fprime(v + U, kT))
    return n, g


kT_seq, gamma_seq = 3.0, 0.02
for v in (-10.0, -4.0, 1.0):
    bias = 0.01 * kT_seq
    n_seq, g_seq = sequential(v, kT_seq, gamma_seq)
    n_bias, current = rate_equation(v, kT_seq, gamma_seq, bias)
    assert abs(np.pi * current / bias / g_seq - 1) < 1e-3
    assert abs(n_bias - n_seq) < 1e-4        # no first-order change with bias
    # KS side of the same limit; corrections are of order gamma/kT
    g_limit = np.pi * gamma_seq / (2 * kT_seq) * n_seq / 2 * (1 - n_seq / 2)
    g_full = ks_conductance(ks_level(n_seq, kT_seq, gamma_seq), kT_seq, gamma_seq)
    assert abs(g_full / g_limit - 1) < 0.02

# --- cosh^2 law against NRG; tolerance: mainly state truncation, also cotunnelling
weak, _ = nrg(-U / 2, U, gamma_seq, [kT_seq])
n_weak, g_weak = weak[kT_seq]
ratio_nrg = ks_conductance(ks_level(n_weak, kT_seq, gamma_seq),
                           kT_seq, gamma_seq) / g_weak
ratio_law = np.cosh(U / (4 * kT_seq)) ** 2
assert abs(ratio_nrg / ratio_law - 1) < 0.10

# --- the device: three gate settings, from near zero temperature upwards
mid_T = [40.0, 4.0, 1.0, 0.3, 0.1, 0.03, 0.01, 0.003, 0.0003]
runs = {-10.0: mid_T, -2.0: [4.0, 0.02], 0.0: [4.0, 0.02]}
cold, warm, mid = {}, {}, []
for v, temps in runs.items():
    data, v_phase = nrg(v, U, GAMMA, [KB * T for T in temps])
    n0, g0 = data[KB * temps[-1]]
    g_friedel = np.sin(np.pi * n0 / 2) ** 2
    g_phase = 1 / (1 + (2 * v_phase / GAMMA) ** 2)
    assert abs(g_phase - g_friedel) < 0.03   # phase from levels, n from operator
    assert abs(g0 - g_friedel) < 0.04        # Lehmann sum: mesh and truncation
    cold[v] = (n0, g0, g_phase, g_friedel)
    n4, g4 = data[kT_use]
    level4 = ks_level(n4, kT_use, GAMMA)
    warm[v] = (n4, level4, g4, ks_conductance(level4, kT_use, GAMMA))
    if v == -U / 2:
        for T in temps:
            n, g = data[KB * T]
            assert abs(n - 1) < 0.01
            mid.append((T, g, ks_conductance(ks_level(n, KB * T, GAMMA),
                                             KB * T, GAMMA)))
g_exact, g_ks = warm[-10.0][2:]
assert g_exact < 0.25 * g_ks
low = [(T, g) for T, g, _ in mid if T <= 4.0]
assert all(b[1] > a[1] - 0.02 for a, b in zip(low, low[1:]))
T_half = np.exp(np.interp(0.5, [g for _, g in low], [np.log(T) for T, _ in low]))
assert low[-1][0] < T_half < low[0][0]

# --- size of what the model leaves out (rough device values)
radius, gate_gap, eps_r, mass = 15.0, 3.0, 3.5, 0.4      # nm, nm, -, m_e
so_split, density = 30.0, 4e12                           # meV, cm^-2
barrier_eV, barrier_mass = 3.0, 0.5
hb2_m = const.hbar ** 2 / (const.m_e * const.e) * 1e21   # meV nm^2
U_plate = (const.e * gate_gap * 1e-9 * 1e3
           / (const.epsilon_0 * eps_r * np.pi * (radius * 1e-9) ** 2))
spacing = hb2_m / (2 * mass * radius ** 2) * (jn_zeros(1, 1)[0] ** 2
                                              - jn_zeros(0, 1)[0] ** 2)
lead_fermi = np.pi * hb2_m / mass * density * 1e-14
wkb = 2 * gate_gap * np.sqrt(2 * barrier_mass * barrier_eV * 1e3 / hb2_m)
G0_uS = 2 * const.e ** 2 / const.h * 1e6

print(f"U = {U:.1f} meV, Gamma = {GAMMA:.1f} meV, NRG half-band = {HALF_BAND:.0f} meV")
print(f"G0 = {G0_uS:.2f} uS; kT at {T_USE:.0f} K = {kT_use:.4f} meV")
print(f"U=0 calibration, largest error: G/G0 {cal_g:.4f}, n {cal_n:.4f}")
print("Near T=0: v(meV), T(K), n, G/G0 Lehmann, from phase, sin^2(pi n/2)")
for v, row in cold.items():
    print(f"  {v:6.1f} {runs[v][-1]:.4f} " + " ".join(f"{x:.4f}" for x in row))
print("At 4 K: v(meV), n, v_s(meV), G/G0 exact model (NRG), G/G0 KS")
for v, row in warm.items():
    print(f"  {v:6.1f} " + " ".join(f"{x:.4f}" for x in row))
print("Mid-valley: T(K), G/G0 NRG, G/G0 KS")
for T, g, gk in mid:
    print(f"  {T:8.4f} {g:.4f} {gk:.4f}")
print(f"Mid-valley temperature of half conductance = {T_half * 1e3:.1f} mK")
print(f"Mid-valley 4 K: NRG {g_exact * G0_uS:.2f} uS, KS {g_ks * G0_uS:.2f} uS")
print(f"Mid-valley 4 K: KS/NRG ratio = {g_ks / g_exact:.1f}")
print(f"Mid-valley 4 K: V_xc/V = {g_exact / g_ks - 1:.3f}")
print(f"Weak coupling: Gamma = {gamma_seq:.2f} meV, kT = {kT_seq:.1f} meV")
print(f"  KS/NRG ratio = {ratio_nrg:.3f}, cosh^2(U/4kT) = {ratio_law:.3f}")
print(f"  V_xc/V: NRG {1 / ratio_nrg - 1:.3f}, -tanh^2 "
      f"{-np.tanh(U / (4 * kT_seq)) ** 2:.3f}")
print(f"Rough dot: radius {radius:.0f} nm, gate gap {gate_gap:.0f} nm, "
      f"eps_r {eps_r:.1f}, mass {mass:.1f} m_e")
print(f"Plate estimate of U = {U_plate:.1f} meV")
print(f"Orbital spacing (hard-wall disc) = {spacing:.2f} meV")
print(f"Excited-orbital thermal weight, 4 K = {2 * np.exp(-spacing / kT_use):.1e}")
print(f"Excited/lowest cotunnelling amplitude = {(U / 2) / (U / 2 + spacing):.2f}")
print(f"Upper spin-orbit pair ({so_split:.0f} meV), 4 K weight = "
      f"{np.exp(-so_split / kT_use):.1e}")
print(f"Lead density {density:.0e} cm^-2: Fermi energy = {lead_fermi:.1f} meV")
print(f"Finite-band tail Gamma/(2 pi E_F) = {GAMMA / (2 * np.pi * lead_fermi):.4f}")
print(f"Barriers 2:1, factor 4 G_L G_R/Gamma^2 = {4 * 2 * 1 / (2 + 1) ** 2:.3f}")
print(f"Gate field per added electron = {U * 1e-3 / gate_gap * 10:.3f} MV/cm")
print(f"hBN barrier {barrier_eV:.0f} eV, mass {barrier_mass:.1f} m_e: "
      f"tunnelling factor = {np.exp(-wkb):.1e}")
print("done: every assertion held")
```

Running it gives:

```
U = 20.0 meV, Gamma = 2.0 meV, NRG half-band = 200 meV
G0 = 77.48 uS; kT at 4 K = 0.3447 meV
U=0 calibration, largest error: G/G0 0.0047, n 0.0022
Near T=0: v(meV), T(K), n, G/G0 Lehmann, from phase, sin^2(pi n/2)
   -10.0 0.0003 1.0000 0.9963 0.9999 1.0000
    -2.0 0.0200 0.7434 0.8496 0.8492 0.8462
     0.0 0.0200 0.4079 0.3588 0.3597 0.3574
At 4 K: v(meV), n, v_s(meV), G/G0 exact model (NRG), G/G0 KS
   -10.0 1.0000 0.0000 0.0535 0.8043
    -2.0 0.7853 0.4311 0.3863 0.7397
     0.0 0.4534 1.3301 0.3997 0.4138
Mid-valley: T(K), G/G0 NRG, G/G0 KS
   40.0000 0.0659 0.1962
    4.0000 0.0535 0.8043
    1.0000 0.0843 0.9777
    0.3000 0.1323 0.9978
    0.1000 0.2113 0.9998
    0.0300 0.3712 1.0000
    0.0100 0.6060 1.0000
    0.0030 0.8661 1.0000
    0.0003 0.9963 1.0000
Mid-valley temperature of half conductance = 16.4 mK
Mid-valley 4 K: NRG 4.15 uS, KS 62.32 uS
Mid-valley 4 K: KS/NRG ratio = 15.0
Mid-valley 4 K: V_xc/V = -0.933
Weak coupling: Gamma = 0.02 meV, kT = 3.0 meV
  KS/NRG ratio = 8.039, cosh^2(U/4kT) = 7.517
  V_xc/V: NRG -0.876, -tanh^2 -0.867
Rough dot: radius 15 nm, gate gap 3 nm, eps_r 3.5, mass 0.4 m_e
Plate estimate of U = 21.9 meV
Orbital spacing (hard-wall disc) = 3.77 meV
Excited-orbital thermal weight, 4 K = 3.6e-05
Excited/lowest cotunnelling amplitude = 0.73
Upper spin-orbit pair (30 meV), 4 K weight = 1.6e-38
Lead density 4e+12 cm^-2: Fermi energy = 23.9 meV
Finite-band tail Gamma/(2 pi E_F) = 0.0133
Barriers 2:1, factor 4 G_L G_R/Gamma^2 = 0.889
Gate field per added electron = 0.067 MV/cm
hBN barrier 3 eV, mass 0.5 m_e: tunnelling factor = 4.5e-17
done: every assertion held
```
